# Spreading resistance of a square contact on a conducting half-space: a program that tests the result

```python
"""Spreading resistance of an equipotential square contact on a half-space.

Result under test: R = c * rho / L with c about 0.434, roughly 2 percent
below the equal-area disc, for which R = rho / (4 a), a = L / sqrt(pi).
rho: resistivity; L: side of the square; a: disc radius; j: current density.
The dimensionless part uses L = 1 and rho = 1, so resistances are in rho/L.
Method: panels of constant j, with exact integrals of 1/distance.
Independent road: random walks that hit the square or escape to infinity.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import ellipkm1

TINY = 1e-300


def fourth_primitive(x, y):
    """Function whose fourfold differences integrate 1/r over two panels."""
    r = np.sqrt(x * x + y * y)
    first = 0.5 * x * x * y * np.arcsinh(y / np.maximum(np.abs(x), TINY))
    second = 0.5 * x * y * y * np.arcsinh(x / np.maximum(np.abs(y), TINY))
    return first + second - r**3 / 6


def pair_integrals(xa, xb, ya, yb):
    """Integrals of 1/distance over all panel pairs, axes (xa, xb, ya, yb)."""
    dx = (xa[:, None] - xb[None, :])[:, :, None, None]
    dy = (ya[:, None] - yb[None, :])[None, None, :, :]
    table = fourth_primitive(dx, dy)
    for axis in range(4):
        table = np.diff(table, axis=axis)
    return table


def build(n):
    """Nodes, panel areas and symmetrized matrix for one quadrant."""
    nodes = 0.5 * (1 - (1 - np.arange(n + 1) / n) ** 2)
    total = 0
    for sx in (1, -1):
        for sy in (1, -1):
            total = total + sx * sy * pair_integrals(
                nodes, sx * nodes, nodes, sy * nodes)
    matrix = total.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    widths = np.diff(nodes)
    return nodes, np.outer(widths, widths).ravel(), matrix


def solve_contact(areas, matrix, interface=0.0):
    """Resistance and density for unit current; interface = rho_c/(rho L)."""
    system = matrix / (2 * np.pi) + np.diag(interface * areas)
    density = np.linalg.solve(system, areas)
    current = 4 * areas @ density
    return 1 / current, density / current


def point_potential(px, py, nodes, density):
    """Potential at a contact point from the panel density."""
    n = len(nodes) - 1
    value = 0.0
    for sx in (1, -1):
        for sy in (1, -1):
            x = (nodes - sx * px)[:, None]
            y = (nodes - sy * py)[None, :]
            g = (x * np.arcsinh(y / np.maximum(np.abs(x), TINY))
                 + y * np.arcsinh(x / np.maximum(np.abs(y), TINY)))
            rect = np.diff(np.diff(g, axis=0), axis=1)
            value += np.sum(rect * density.reshape(n, n))
    return value / (2 * np.pi)


def random_walks(count, b, capture, seed):
    """Hit points of walkers launched uniformly from a sphere of radius b."""
    rng = np.random.default_rng(seed)
    p = rng.standard_normal((count, 3))
    p *= b / np.linalg.norm(p, axis=1)[:, None]
    hits = []
    while len(p):
        over = np.maximum(np.abs(p[:, :2]) - 0.5, 0)
        gap = np.sqrt(over[:, 0]**2 + over[:, 1]**2 + p[:, 2]**2)
        done = gap < capture
        hits.append(p[done, :2])
        p, gap = p[~done], gap[~done]
        step = rng.standard_normal(p.shape)
        p = p + step * (gap / np.sqrt((step**2).sum(axis=1)))[:, None]
        r = np.sqrt((p**2).sum(axis=1))
        out = r > b
        # An outside walker returns to the sphere with probability b/r.
        q, rq = p[out], r[out]
        back = rng.random(len(q)) < b / rq
        q, rq = q[back], rq[back]
        e = q / rq[:, None]
        u = rng.random(len(q))
        chord = 1 / (u / (rq - b) + (1 - u) / (rq + b))
        mu = np.clip((b * b + rq**2 - chord**2) / (2 * b * rq), -1, 1)
        v = rng.standard_normal(q.shape)
        v -= (v * e).sum(axis=1)[:, None] * e
        v /= np.sqrt((v**2).sum(axis=1))[:, None]
        q = b * (mu[:, None] * e + np.sqrt(1 - mu**2)[:, None] * v)
        p = np.concatenate([p[~out], q])
    return np.concatenate(hits)


# Panel integral against Gauss quadrature for two separated rectangles.
t, w = np.polynomial.legendre.leggauss(10)


def gauss(lo, hi):
    return 0.5 * (hi + lo) + 0.5 * (hi - lo) * t, 0.5 * (hi - lo) * w


(x1, wx1), (y1, wy1) = gauss(0, 0.2), gauss(0, 0.3)
(x2, wx2), (y2, wy2) = gauss(0.5, 0.9), gauss(0.4, 0.5)
dist = np.sqrt(((x1[:, None] - x2)**2)[:, :, None, None]
               + ((y1[:, None] - y2)**2)[None, None, :, :])
direct = np.einsum('abcd,a,b,c,d->', 1 / dist, wx1, wx2, wy1, wy2)
closed = pair_integrals(np.array([0, 0.2]), np.array([0.5, 0.9]),
                        np.array([0, 0.3]), np.array([0.4, 0.5])).item()
assert abs(closed / direct - 1) < 1e-8

# Uniform current density: closed form against polar quadrature.
unit = np.array([0.0, 1.0])
c_uniform = pair_integrals(unit, unit, unit, unit).item() / (2 * np.pi)
polar = dblquad(lambda r, q: 8 * (1 - r * np.cos(q)) * (1 - r * np.sin(q)),
                0, np.pi / 4, 0, lambda q: 1 / np.cos(q))[0]
assert abs(c_uniform - polar / (2 * np.pi)) < 1e-8

# Disc: the inverse-square-root density gives the constant potential 1/(4a).
a_disc = 1 / np.sqrt(np.pi)
c_disc = 1 / (4 * a_disc)


def disc_potential(r):
    def ring(angle):
        s = a_disc * np.sin(angle)
        m1 = max(((r - s) / (r + s))**2, TINY)
        return 4 * ellipkm1(m1) * s / (r + s) / (2 * np.pi * a_disc)
    split = np.arcsin(r / a_disc)
    whole = quad(ring, 0, split)[0] + quad(ring, split, np.pi / 2)[0]
    return whole / (2 * np.pi)


for fraction in (0.2, 0.5, 0.9):
    assert abs(disc_potential(fraction * a_disc) / c_disc - 1) < 1e-6

# Square: three nested meshes and extrapolation of the edge error.
sizes = (10, 20, 40)
c_mesh = []
for n in sizes:
    nodes, areas, matrix = build(n)
    c_n, density = solve_contact(areas, matrix)
    c_mesh.append(c_n)
order = np.log2((c_mesh[0] - c_mesh[1]) / (c_mesh[1] - c_mesh[2]))
c_coarse = c_mesh[1] + (c_mesh[1] - c_mesh[0]) / 3
c_square = c_mesh[2] + (c_mesh[2] - c_mesh[1]) / 3
assert c_uniform > c_mesh[0] > c_mesh[1] > c_mesh[2] > c_square
assert 1.7 < order < 2.6
assert abs(c_square - c_coarse) < 1e-4
c_inscribed, c_circumscribed = 1 / (4 * 0.5), 1 / (4 * np.sqrt(0.5))
assert c_circumscribed < c_square < c_disc < c_inscribed
below = 100 * (1 - c_square / c_disc)
assert abs(c_square - 0.434) < 5e-4 and 1.5 < below < 2.5

# The potential is flat at points that are not tied to the mesh.
points = [(0, 0), (0.2, 0.1), (0.4, 0.3), (0.45, 0.45)]
flat = max(abs(point_potential(px, py, nodes, density) / c_square - 1)
           for px, py in points)
assert flat < 3e-3

# Edge law of the density on the line through the middle of a side.
middle_row = density.reshape(n, n)[:, 0]
edge_distance = 0.5 - 0.5 * (nodes[1:] + nodes[:-1])
near, far = n - 5, n - 11
edge_power = (np.log(middle_row[near] / middle_row[far])
              / np.log(edge_distance[near] / edge_distance[far]))
assert abs(edge_power + 0.5) < 0.03

# Current through the concentric inner square of side 0.75 L.
half = n // 2
inner_half_side = nodes[half]
inner = 4 * np.sum((areas * density).reshape(n, n)[:half, :half])

# Independent road: random walks.
count, b = 400000, 0.75
hits = random_walks(count, b, 3e-5, 12345)
p_hit = len(hits) / count
c_walk = 1 / (2 * np.pi * b * p_hit)
walk_error = c_walk * np.sqrt((1 - p_hit) / (p_hit * count))
assert abs(c_walk - c_square) < 4 * walk_error
assert c_disc - c_walk > 4 * walk_error
inner_walk = np.mean(np.max(np.abs(hits), axis=1) < inner_half_side)
inner_error = np.sqrt(inner_walk * (1 - inner_walk) / len(hits))
assert abs(inner_walk - inner) < 4 * inner_error + 1e-3

# Worked example; rough inputs, lengths in cm. This rho_c presupposes a
# doping of roughly 5e19 to 1e20 cm-3 right under the silicide, above the
# wafer value density_e; at density_e itself rho_c would be far larger.
rho, side, thick = 3e-3, 20e-4, 500e-4          # ohm cm, cm, cm
current, rho_c, sheet = 10e-3, 1e-7, 0.03       # A, ohm cm2, ohm/square
kappa, density_e = 1.0, 2e19                    # W/(cm K), 1/cm3
temp, mass_ratio, v_sat = 300.0, 0.26, 1e7      # K, 1, cm/s
temp_coeff, temp_rise = 1e-3, 50.0              # 1/K, K
r_square, r_disc = c_square * rho / side, c_disc * rho / side
voltage = current * r_square

# Interface resistivity included in the integral equation.
lam = rho_c / (rho * side)
c_interface, _ = solve_contact(areas, matrix, lam)
assert c_square + lam < c_interface < c_uniform + lam
r_interface = (c_interface - c_square) * rho / side

# Finite wafer with a grounded back: image sum against wave-number integral.
terms = np.arange(1, 200001)
image_sum = np.sum((-1.0)**terms / terms)
wave = quad(lambda k: np.tanh(k) - 1, 0, 40)[0]
assert abs(image_sum - wave) < 1e-5 and abs(wave + np.log(2)) < 1e-8
r_wafer = -np.log(2) * rho / (2 * np.pi * thick)

# Cap fed from one edge with uniform uptake: mean drop against sheet/3.
s = np.linspace(0, 1, 20001)
flow = 1 - s
drop = np.concatenate([[0], np.cumsum(0.5 * (flow[1:] + flow[:-1])
                                    * np.diff(s))])
mean_drop = np.sum(0.5 * (drop[1:] + drop[:-1]) * np.diff(s))
assert abs(mean_drop - 1 / 3) < 1e-6
r_cap = sheet / 3

# Heating law checked on a hemispherical contact with insulated surface.
r, r0, v0, ks, rs = sp.symbols('r r0 v0 ks rs', positive=True)
phi = v0 * r0 / r
heat = (2 * v0 * phi - phi**2) / (2 * ks * rs)
balance = ks * sp.diff(r**2 * sp.diff(heat, r), r) / r**2
assert sp.simplify(balance + sp.diff(phi, r)**2 / rs) == 0
assert sp.simplify(sp.diff(heat, r).subs(r, r0)) == 0
assert sp.simplify(heat.subs(r, r0) - v0**2 / (2 * ks * rs)) == 0
heating = voltage**2 / (2 * kappa * rho)

# Transport scales: larger of the thermal and six-valley Fermi momenta.
mobility = 1 / (const.e * density_e * rho)
p_thermal = np.sqrt(3 * mass_ratio * const.m_e * const.k * temp)
p_fermi = const.hbar * (3 * np.pi**2 * density_e * 1e6 / 6)**(1 / 3)
free_path_nm = max(p_thermal, p_fermi) * mobility * 1e-4 / const.e * 1e9
field = rho * current / side**2
drift = mobility * field
assert free_path_nm * 1e-7 < 0.01 * side and drift < 0.01 * v_sat


def share(x):
    return 100 * x / r_square


print("Dimensionless resistances, in units of rho/L")
for n_mesh, c_n in zip(sizes, c_mesh):
    print(f"  square, {n_mesh} x {n_mesh} panels per quadrant: {c_n:.6f}")
print(f"  observed order of convergence: {order:.2f}")
print(f"  extrapolated from 10 and 20: {c_coarse:.5f}")
print(f"  extrapolated from 20 and 40: {c_square:.5f}")
print(f"  equal-area disc: {c_disc:.5f}")
print(f"  square below disc: {below:.2f} percent")
print(f"  uniform current density, mean potential: {c_uniform:.5f}")
print(f"  inscribed disc: {c_inscribed:.4f}")
print(f"  circumscribed disc: {c_circumscribed:.4f}")
print(f"  largest potential deviation at 4 points: {100*flat:.3f} percent")
print(f"  power of edge distance in j: {edge_power:.3f}")
print(f"Random walks: {count}, launch radius {b} L")
print(f"  hit probability: {p_hit:.4f}")
print(f"  resistance: {c_walk:.4f} +- {walk_error:.4f} rho/L")
print(f"Inner square of side {2*inner_half_side:.2f} L")
print(f"  share of area: {100*(2*inner_half_side)**2:.2f} percent")
print(f"  share of current, panels: {100*inner:.1f} percent")
print(f"  share of current, walks: {100*inner_walk:.1f} percent")
print("Example: silicide contact on heavily doped silicon (rough inputs)")
print(f"  resistivity {rho*1e3:.1f} mohm cm, side {side*1e4:.0f} um")
print(f"  wafer thickness {thick*1e4:.0f} um, current {current*1e3:.0f} mA")
print(f"  square resistance: {r_square:.4f} ohm")
print(f"  equal-area disc: {r_disc:.4f} ohm")
print(f"  disc minus square: {1e3*(r_disc-r_square):.1f} mohm")
print(f"  voltage: {voltage*1e3:.2f} mV")
print("Neglected effects (percent of the square resistance)")
print(f"  interface resistivity {rho_c:.0e} ohm cm2, ratio {lam:.4f}")
print(f"  rho_c/L^2: {1e3*rho_c/side**2:.1f} mohm")
print(f"  interface, full solution: {1e3*r_interface:.1f} mohm,"
      f" {share(r_interface):.1f} percent")
print(f"  finite wafer: {1e3*r_wafer:.2f} mohm, {share(r_wafer):.2f} percent")
print(f"  cap sheet resistance: {sheet:.2f} ohm per square")
print(f"  cap fed at one edge: {1e3*r_cap:.1f} mohm,"
      f" {share(r_cap):.1f} percent")
print(f"  thermal conductivity: {kappa:.1f} W/(cm K)")
print(f"  contact warming, Joule heat in silicon only: {heating*1e3:.1f} mK")
print(f"  electron density {density_e:.0e} cm-3, temperature {temp:.0f} K")
print(f"  conductivity mass: {mass_ratio:.2f} electron masses")
print(f"  mobility: {mobility:.0f} cm2/Vs")
print(f"  mean free path: {free_path_nm:.1f} nm,"
      f" over L: {free_path_nm*1e-7/side:.1e}")
print(f"  mean field under contact: {field:.1f} V/cm")
print(f"  drift velocity: {drift:.0f} cm/s, saturation {v_sat:.0e} cm/s")
print(f"  temperature coefficient {temp_coeff:.0e} per K,"
      f" rise {temp_rise:.0f} K: {100*temp_coeff*temp_rise:.0f} percent")
print("all tests passed")
```

Printed output:

```
Dimensionless resistances, in units of rho/L
  square, 10 x 10 panels per quadrant: 0.434429
  square, 20 x 20 panels per quadrant: 0.434046
  square, 40 x 40 panels per quadrant: 0.433948
  observed order of convergence: 1.97
  extrapolated from 10 and 20: 0.43392
  extrapolated from 20 and 40: 0.43392
  equal-area disc: 0.44311
  square below disc: 2.08 percent
  uniform current density, mean potential: 0.47320
  inscribed disc: 0.5000
  circumscribed disc: 0.3536
  largest potential deviation at 4 points: 0.017 percent
  power of edge distance in j: -0.489
Random walks: 400000, launch radius 0.75 L
  hit probability: 0.4888
  resistance: 0.4342 +- 0.0007 rho/L
Inner square of side 0.75 L
  share of area: 56.25 percent
  share of current, panels: 33.2 percent
  share of current, walks: 33.2 percent
Example: silicide contact on heavily doped silicon (rough inputs)
  resistivity 3.0 mohm cm, side 20 um
  wafer thickness 500 um, current 10 mA
  square resistance: 0.6509 ohm
  equal-area disc: 0.6647 ohm
  disc minus square: 13.8 mohm
  voltage: 6.51 mV
Neglected effects (percent of the square resistance)
  interface resistivity 1e-07 ohm cm2, ratio 0.0167
  rho_c/L^2: 25.0 mohm
  interface, full solution: 39.1 mohm, 6.0 percent
  finite wafer: -6.62 mohm, -1.02 percent
  cap sheet resistance: 0.03 ohm per square
  cap fed at one edge: 10.0 mohm, 1.5 percent
  thermal conductivity: 1.0 W/(cm K)
  contact warming, Joule heat in silicon only: 7.1 mK
  electron density 2e+19 cm-3, temperature 300 K
  conductivity mass: 0.26 electron masses
  mobility: 104 cm2/Vs
  mean free path: 3.5 nm, over L: 1.8e-04
  mean field under contact: 7.5 V/cm
  drift velocity: 780 cm/s, saturation 1e+07 cm/s
  temperature coefficient 1e-03 per K, rise 50 K: 5 percent
all tests passed
```
